# Approximate spin projection for a singlet diradical transition state: a program that tests the result

```python
# Result under test: approximate spin projection of a singlet diradical,
#   E_AP = E_BS + x/(y-x) * (E_BS - E_T),
# E_BS, x : energy and <S^2> of the broken-symmetry determinant (M_S = 0)
# E_T,  y : energy and <S^2> of the triplet determinant (y = 2 if pure)
# It is exact for the singlet part of the determinant if only a triplet
# contaminates it and E_T is the energy of that triplet part.
# Independent road: determinants as Fock-space vectors, explicit spin projectors.
# Energies in eV, lengths in nm, S^2 in units of hbar^2.
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize_scalar


class FockSpace:
    """All occupations of n_sites orbitals with two spins (Jordan-Wigner)."""

    def __init__(self, n_sites):
        n_modes = 2 * n_sites
        lower = np.array([[0.0, 1.0], [0.0, 0.0]])
        sign = np.diag([1.0, -1.0])
        ops = []
        for k in range(n_modes):
            op = np.eye(1)
            for j in range(n_modes):
                factor = sign if j < k else (lower if j == k else np.eye(2))
                op = np.kron(op, factor)
            ops.append(op)
        self.n_sites = n_sites
        self.up, self.dn = ops[:n_sites], ops[n_sites:]
        dim = 2 ** n_modes
        self.hop = np.zeros((n_sites, n_sites, dim, dim))
        for p in range(n_sites):
            for q in range(n_sites):
                self.hop[p, q] = (self.up[p].T @ self.up[q]
                                  + self.dn[p].T @ self.dn[q])
        self.number = sum(self.hop[p, p] for p in range(n_sites))
        s_plus = sum(u.T @ d for u, d in zip(self.up, self.dn))
        s_z = 0.5 * sum(u.T @ u - d.T @ d for u, d in zip(self.up, self.dn))
        self.s2 = s_plus.T @ s_plus + s_z @ s_z + s_z

    def hamiltonian(self, h, eri):
        """h: one-electron matrix; eri[p,q,r,s] = (pq|rs)."""
        ham = np.tensordot(h, self.hop, axes=([0, 1], [0, 1]))
        dressed = np.tensordot(eri, self.hop, axes=([2, 3], [0, 1]))
        for p in range(self.n_sites):
            for q in range(self.n_sites):
                ham = ham + 0.5 * self.hop[p, q] @ dressed[p, q]
        contracted = np.einsum('pqqs->ps', eri)
        return ham - 0.5 * np.tensordot(contracted, self.hop,
                                        axes=([0, 1], [0, 1]))

    def determinant(self, orbs_up, orbs_dn):
        """Normalised determinant from lists of (possibly overlapping) orbitals."""
        vec = np.zeros(len(self.s2))
        vec[0] = 1.0
        for orbs, ops in ((orbs_up, self.up), (orbs_dn, self.dn)):
            for orb in orbs:
                vec = sum(c * (op.T @ vec) for c, op in zip(orb, ops))
        return vec / np.linalg.norm(vec)

    def spin_parts(self, vec):
        """Unnormalised S = 0, 1, 2 parts of a state with integer spin."""
        parts = []
        for s in range(3):
            part = vec.copy()
            for other in range(3):
                if other != s:
                    root = other * (other + 1)
                    part = (self.s2 @ part - root * part) / (s * (s + 1) - root)
            parts.append(part)
        return parts

    def lowest(self, ham, n_electrons, spin):
        """Lowest exact energy for given electron number and total spin."""
        one = np.eye(len(ham))
        dn = self.number - n_electrons * one
        ds = self.s2 - spin * (spin + 1) * one
        return np.linalg.eigvalsh(ham + 100 * (dn @ dn + ds @ ds))[0]


def mean(op, vec):
    return vec @ op @ vec / (vec @ vec)


def project(e_bs, x, e_t, y=2.0):
    return e_bs + x / (y - x) * (e_bs - e_t)


def onsite(n_sites, u):
    eri = np.zeros((n_sites,) * 4)
    for p in range(n_sites):
        eri[p, p, p, p] = u
    return eri


def uhf(h, u, n_up, n_dn, dens_up, dens_dn):
    """Self-consistent unrestricted orbitals for on-site repulsion u."""
    dens_up, dens_dn = np.array(dens_up, float), np.array(dens_dn, float)
    for _ in range(20000):
        c_up = np.linalg.eigh(h + np.diag(u * dens_dn))[1][:, :n_up]
        c_dn = np.linalg.eigh(h + np.diag(u * dens_up))[1][:, :n_dn]
        new_up, new_dn = (c_up ** 2).sum(1), (c_dn ** 2).sum(1)
        change = max(abs(new_up - dens_up).max(), abs(new_dn - dens_dn).max())
        dens_up = 0.5 * (dens_up + new_up)
        dens_dn = 0.5 * (dens_dn + new_dn)
        if change < 1e-12:
            return list(c_up.T), list(c_dn.T)
    raise RuntimeError("self-consistency not reached")


two, four = FockSpace(2), FockSpace(4)
rng = np.random.default_rng(7)

# --- One split pair over a closed core, random spin-free Hamiltonian ---
h_rand = rng.normal(size=(4, 4))
h_rand = h_rand + h_rand.T
factors = rng.normal(size=(5, 4, 4))
factors = 0.4 * (factors + factors.transpose(0, 2, 1))
eri_rand = np.einsum('kpq,krs->pqrs', factors, factors)
ham_rand = four.hamiltonian(h_rand, eri_rand)
basis = np.linalg.qr(rng.normal(size=(4, 4)))[0]
core = basis[:, 0]
mix_a, mix_b = np.array([1.0, 0.2, 0.1]), np.array([0.4, 1.0, -0.3])
orb_a = basis[:, 1:] @ (mix_a / np.linalg.norm(mix_a))
orb_b = basis[:, 1:] @ (mix_b / np.linalg.norm(mix_b))
bs = four.determinant([core, orb_a], [core, orb_b])
trip = four.determinant([core, orb_a, orb_b], [core])
parts = four.spin_parts(bs)
x_rand, e_rand = mean(four.s2, bs), mean(ham_rand, bs)
e_sing, e_trip = mean(ham_rand, parts[0]), mean(ham_rand, trip)
w_rand = parts[1] @ parts[1]
ap_rand = project(e_rand, x_rand, e_trip)
assert np.linalg.norm(parts[2]) < 1e-10
assert abs(x_rand - (1 - (orb_a @ orb_b) ** 2)) < 1e-10
assert abs(x_rand - 2 * w_rand) < 1e-10
assert abs(mean(ham_rand, parts[1]) - e_trip) < 1e-8
assert abs(ap_rand - e_sing) < 1e-8

# A lower triplet energy raises the projected singlet by w/(1-w) times the drop
e_low = four.lowest(ham_rand, 4, 1)
raised = project(e_rand, x_rand, e_low) - e_sing
assert e_low < e_trip
assert abs(raised - w_rand / (1 - w_rand) * (e_trip - e_low)) < 1e-7
assert project(e_rand, x_rand, e_low) > four.lowest(ham_rand, 4, 0)

# --- Two split pairs: a quintet part appears ---
q_up = np.linalg.qr(rng.normal(size=(4, 2)))[0]
q_dn = np.linalg.qr(rng.normal(size=(4, 2)))[0]
double = four.determinant(list(q_up.T), list(q_dn.T))
w_double = [p @ p for p in four.spin_parts(double)]
x_double = mean(four.s2, double)
assert w_double[2] > 1e-3
assert abs(x_double - 2 * w_double[1] - 6 * w_double[2]) < 1e-9
assert abs(x_double - (2 - ((q_up.T @ q_dn) ** 2).sum())) < 1e-9


# --- Common background contamination from a remote, decoupled pair ---
def pair_orbitals(angle):
    c, s = np.cos(angle), np.sin(angle)
    return np.array([c, s]), np.array([s, c])


def bond(t):
    return np.array([[0.0, -t], [-t, 0.0]])


a1, b1 = pair_orbitals(0.2)
a2, b2 = pair_orbitals(0.6)
zero = np.zeros(2)
first = [np.concatenate([o, zero]) for o in (a1, b1)]
second = [np.concatenate([zero, o]) for o in (a2, b2)]
h_sep = np.zeros((4, 4))
h_sep[:2, :2], h_sep[2:, 2:] = bond(1.0), bond(2.0)
ham_sep = four.hamiltonian(h_sep, onsite(4, 5.0))
v_bs = four.determinant([first[0], second[0]], [first[1], second[1]])
v_tr = four.determinant([first[0], first[1], second[0]], [second[1]])
x_sep, y_sep = mean(four.s2, v_bs), mean(four.s2, v_tr)
gap_sep = mean(ham_sep, v_bs) - mean(ham_sep, v_tr)
remote = two.determinant([a2], [b2])
delta = mean(two.s2, remote)
near_singlet = two.spin_parts(two.determinant([a1], [b1]))[0]
target = (mean(two.hamiltonian(bond(1.0), onsite(2, 5.0)), near_singlet)
          + mean(two.hamiltonian(bond(2.0), onsite(2, 5.0)), remote))
plain = project(mean(ham_sep, v_bs), x_sep, mean(ham_sep, v_tr), y_sep)
assert delta > 0.01 and abs(y_sep - 2 - delta) < 1e-10
assert abs(plain - target - delta / (y_sep - x_sep) * gap_sep) < 1e-9

# --- Worked example: one bond breaking along coordinate q ---
U, T0, DECAY = 5.0, 3.0, 0.10
REP, REP_LEN, RELAX = 1.1, 0.02, 60.0
TEMP, MASS_U = 900.0, 15.0
kT = const.k * TEMP / const.e


def hopping(q):
    return T0 * np.exp(-q / DECAY)


def background(q):
    return REP * np.exp(-q / REP_LEN) - 0.5 * RELAX * q * q


def bs_electronic(t):
    s = min(1.0, 2 * t / U)
    return -2 * t * s + 0.5 * U * s * s, 1 - s * s


def ap_electronic(t):
    energy, x = bs_electronic(t)
    return project(energy, x, 0.0)


def exact_electronic(t):
    return 0.5 * (U - np.sqrt(U * U + 16 * t * t))


def curve_bs(q):
    return bs_electronic(hopping(q))[0] + background(q)


def curve_ap(q):
    return ap_electronic(hopping(q)) + background(q)


def curve_exact(q):
    return exact_electronic(hopping(q)) + background(q)


def stationary(curve, low, high, sign):
    res = minimize_scalar(lambda q: sign * curve(q), bounds=(low, high),
                          method='bounded', options={'xatol': 1e-10})
    assert low + 1e-4 < res.x < high - 1e-4
    return res.x


q_bs = stationary(curve_bs, 0.06, 0.20, -1)
q_ap = stationary(curve_ap, 0.06, 0.20, -1)
q_ex = stationary(curve_exact, 0.06, 0.20, -1)
r_mf = curve_bs(stationary(curve_bs, -0.015, 0.015, 1))
r_ex = curve_exact(stationary(curve_exact, -0.015, 0.015, 1))
t_bs = hopping(q_bs)
e_bs, x_bs = bs_electronic(t_bs)
e_ap, e_ex = ap_electronic(t_bs), exact_electronic(t_bs)


def dimer_state(t):
    up, dn = uhf(bond(t), U, 1, 1, [0.9, 0.1], [0.1, 0.9])
    return two.determinant(up, dn), two.hamiltonian(bond(t), onsite(2, U))


def explicit_projected(q):
    vec, ham = dimer_state(hopping(q))
    return mean(ham, two.spin_parts(vec)[0]) + background(q)


# Closed forms against self-consistency, projection and diagonalization
vec, ham = dimer_state(t_bs)
assert abs(mean(ham, vec) - e_bs) < 1e-9
assert abs(mean(ham, vec) + 2 * t_bs ** 2 / U) < 1e-9
assert abs(mean(two.s2, vec) - x_bs) < 1e-8
assert abs(explicit_projected(q_bs) - curve_ap(q_bs)) < 1e-8
assert abs(two.lowest(ham, 2, 0) - e_ex) < 1e-9
assert abs(two.lowest(ham, 2, 1)) < 1e-9
t_small = 0.02 * U
lead = 64 * t_small ** 6 / U ** 5
miss = ap_electronic(t_small) - exact_electronic(t_small)
assert abs(miss / lead - 1) < 0.01   # next order is 16 t^2/U^2 = 0.0064

# Gradient of the projected energy at the broken-symmetry saddle
back_slope = -REP / REP_LEN * np.exp(-q_bs / REP_LEN) - RELAX * q_bs
bs_slope = 4 * t_bs ** 2 / (U * DECAY) + back_slope
x_slope = 8 * t_bs ** 2 / (U ** 2 * DECAY)
alpha = 2 / (2 - x_bs)
grad = (alpha * bs_slope - (alpha - 1) * back_slope
        + 2 * x_slope / (2 - x_bs) ** 2 * e_bs)
dq = 1e-4
grad_num = (explicit_projected(q_bs + dq) - explicit_projected(q_bs - dq)) / (2 * dq)
assert abs(grad - grad_num) < 1e-3

# Kink of the projected energy where the symmetry starts to break
t_cf, dt = U / 2, 1e-5
slope_broken = (ap_electronic(t_cf) - ap_electronic(t_cf - dt)) / dt
slope_closed = (ap_electronic(t_cf + dt) - ap_electronic(t_cf)) / dt
assert abs(slope_broken + 1) < 1e-3 and abs(slope_closed + 2) < 1e-3

# --- Neglected effect: a neighbouring intact bond ---
LINK = 0.5
h_chain = np.zeros((4, 4))
for site, t in enumerate((t_bs, LINK, T0)):
    h_chain[site, site + 1] = h_chain[site + 1, site] = -t
ham_chain = four.hamiltonian(h_chain, onsite(4, U))
c_bs = four.determinant(*uhf(h_chain, U, 2, 2, [.9, .1, .6, .4], [.1, .9, .4, .6]))
c_tr = four.determinant(*uhf(h_chain, U, 3, 1, [1, 1, .5, .5], [0, 0, .5, .5]))
cx, cy = mean(four.s2, c_bs), mean(four.s2, c_tr)
ce_bs, ce_tr = mean(ham_chain, c_bs), mean(ham_chain, c_tr)
c_parts = four.spin_parts(c_bs)
c_weights = [p @ p for p in c_parts]
c_sing, c_trip = mean(ham_chain, c_parts[0]), mean(ham_chain, c_parts[1])
c_ap, c_ap2 = project(ce_bs, cx, ce_tr, cy), project(ce_bs, cx, ce_tr)
c_gap = four.lowest(ham_chain, 4, 1) - four.lowest(ham_chain, 4, 0)
assert abs(sum(c_weights) - 1) < 1e-9
assert abs(c_ap - c_sing) < abs(ce_bs - c_sing)

# --- Neglected effect: direct exchange between the two sites ---
K_DIR = 0.1
eri_k = onsite(2, U)
for idx in ((0, 1, 0, 1), (0, 1, 1, 0), (1, 0, 0, 1), (1, 0, 1, 0)):
    eri_k[idx] = K_DIR
ham_k = two.hamiltonian(bond(t_bs), eri_k)


def state_k(angle):
    a, b = pair_orbitals(angle)
    return two.determinant([a], [b])


best = minimize_scalar(lambda g: mean(ham_k, state_k(g)), bounds=(0.0, 0.78),
                       method='bounded', options={'xatol': 1e-10}).x
k_bs = state_k(best)
k_tr = mean(ham_k, two.determinant([[1, 0], [0, 1]], []))
k_ap = project(mean(ham_k, k_bs), mean(two.s2, k_bs), k_tr)
assert abs(k_ap - mean(ham_k, two.spin_parts(k_bs)[0])) < 1e-9

# --- Neglected effects: tunnelling and thermal triplet population ---
curv = (curve_ap(q_ap + dq) - 2 * curve_ap(q_ap) + curve_ap(q_ap - dq)) / dq ** 2
assert curv < 0
omega = np.sqrt(-curv * const.e / 1e-18 / (MASS_U * const.atomic_mass))
quantum = const.hbar * omega / const.e
wigner = 1 + (quantum / kT) ** 2 / 24
triplet_ratio = 3 * np.exp(ap_electronic(hopping(q_ap)) / kT)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


print(f"Inputs: U={U} eV, t0={T0} eV, decay={DECAY} nm, T={TEMP} K")
print(f"Background: {REP} eV, {REP_LEN} nm, {RELAX} eV/nm^2; mass {MASS_U} u")
show("Thermal energy kT", kT, "eV")
show("Random test: x", x_rand)
show("Random test: projected by formula", ap_rand, "eV", 6)
show("Random test: explicit singlet part", e_sing, "eV", 6)
show("Remote pair: common background delta", delta)
show("Remote pair: plain formula minus near-pair-only projection", plain - target, "eV")
show("Onset of symmetry breaking, q", DECAY * np.log(T0 / t_cf), "nm")
show("Projected dE/dt, broken side of onset", slope_broken, "", 3)
show("Projected dE/dt, closed-shell side", slope_closed, "", 3)
show("BS saddle q", q_bs, "nm")
show("Projected saddle q", q_ap, "nm")
show("Exact saddle q", q_ex, "nm")
print("At the BS saddle (electronic energies, triplet = 0 eV):")
show("  hopping t", t_bs, "eV")
show("  overlap s", 2 * t_bs / U)
show("  <S^2> of BS state", x_bs)
show("  triplet weight w", x_bs / 2)
show("  factor x/(2-x)", x_bs / (2 - x_bs))
show("  E_BS", e_bs, "eV")
show("  E_AP", e_ap, "eV")
show("  exact singlet", e_ex, "eV")
show("  correction E_AP - E_BS", e_ap - e_bs, "eV")
show("  same correction", (e_ap - e_bs) * const.e * const.N_A / 1000, "kJ/mol", 1)
show("  rate factor of correction at T", np.exp((e_bs - e_ap) / kT), "", 1)
show("  gradient of E_AP", grad, "eV/nm", 3)
show("Barrier BS, mean-field reactant", curve_bs(q_bs) - r_mf, "eV")
show("Barrier AP at BS saddle, mean-field reactant", curve_ap(q_bs) - r_mf, "eV")
show("Barrier AP at own saddle, mean-field reactant", curve_ap(q_ap) - r_mf, "eV")
show("Barrier BS, exact reactant", curve_bs(q_bs) - r_ex, "eV")
show("Barrier AP at BS saddle, exact reactant", curve_ap(q_bs) - r_ex, "eV")
show("Barrier AP at own saddle, exact reactant", curve_ap(q_ap) - r_ex, "eV")
show("Barrier exact", curve_exact(q_ex) - r_ex, "eV")
show("Reactant energy missed by mean field", r_mf - r_ex, "eV")
print(f"Neighbour bond (hopping {T0} eV, link {LINK} eV), at BS saddle:")
print(f"  <S^2>: BS {cx:.4f}, triplet {cy:.4f}")
print("  BS weights S=0,1,2: " + ", ".join(f"{w:.5f}" for w in c_weights))
print(f"  E_BS {ce_bs:.4f} eV, E_T {ce_tr:.4f} eV")
print(f"  energy of triplet part of BS {c_trip:.4f} eV")
print(f"  E_AP with computed y {c_ap:.4f} eV, with y=2 {c_ap2:.4f} eV")
print(f"  explicit singlet part {c_sing:.4f} eV")
print(f"  triplet-singlet gap: AP {ce_tr - c_ap:.4f} eV, exact {c_gap:.4f} eV")
print(f"Direct exchange {K_DIR} eV: correction {k_ap - mean(ham_k, k_bs):.4f} eV")
show("Barrier-mode quantum", quantum, "eV")
show("Wigner tunnelling factor", wigner)
print(f"Triplet/singlet population at AP saddle: {triplet_ratio:.2e}")
print("all good")
```

Running it gives:

```
Inputs: U=5.0 eV, t0=3.0 eV, decay=0.1 nm, T=900.0 K
Background: 1.1 eV, 0.02 nm, 60.0 eV/nm^2; mass 15.0 u
Thermal energy kT: 0.0776 eV
Random test: x: 0.7525
Random test: projected by formula: 12.470469 eV
Random test: explicit singlet part: 12.470469 eV
Remote pair: common background delta: 0.1313
Remote pair: plain formula minus near-pair-only projection: -0.0456 eV
Onset of symmetry breaking, q: 0.0182 nm
Projected dE/dt, broken side of onset: -1.000
Projected dE/dt, closed-shell side: -2.000
BS saddle q: 0.1157 nm
Projected saddle q: 0.1344 nm
Exact saddle q: 0.1353 nm
At the BS saddle (electronic energies, triplet = 0 eV):
  hopping t: 0.9429 eV
  overlap s: 0.3772
  <S^2> of BS state: 0.8577
  triplet weight w: 0.4289
  factor x/(2-x): 0.7509
  E_BS: -0.3556 eV
  E_AP: -0.6227 eV
  exact singlet: -0.6315 eV
  correction E_AP - E_BS: -0.2671 eV
  same correction: -25.8 kJ/mol
  rate factor of correction at T: 31.3
  gradient of E_AP: 3.790 eV/nm
Barrier BS, mean-field reactant: 1.6516 eV
Barrier AP at BS saddle, mean-field reactant: 1.3845 eV
Barrier AP at own saddle, mean-field reactant: 1.4191 eV
Barrier BS, exact reactant: 2.1459 eV
Barrier AP at BS saddle, exact reactant: 1.8788 eV
Barrier AP at own saddle, exact reactant: 1.9134 eV
Barrier exact: 1.9102 eV
Reactant energy missed by mean field: 0.4943 eV
Neighbour bond (hopping 3.0 eV, link 0.5 eV), at BS saddle:
  <S^2>: BS 0.8580, triplet 2.0017
  BS weights S=0,1,2: 0.57137, 0.42844, 0.00019
  E_BS -3.9019 eV, E_T -3.5478 eV
  energy of triplet part of BS -3.5465 eV
  E_AP with computed y -4.1676 eV, with y=2 -4.1679 eV
  explicit singlet part -4.1697 eV
  triplet-singlet gap: AP 0.6197 eV, exact 0.6304 eV
Direct exchange 0.1 eV: correction -0.1857 eV
Barrier-mode quantum: 0.0230 eV
Wigner tunnelling factor: 1.0037
Triplet/singlet population at AP saddle: 9.51e-03
all good
```
